**Unscreening a silicon d pseudopotential made in an ionic configuration**

The program tests the statement that the ionic potential \(V_d=V_{{\rm scr},d}-V_{\rm Hxc}[n]\) needs a valence pseudo-density \(n\) of the configuration in which the screened potential \(V_{{\rm scr},d}\) was made. Here \(V_{\rm Hxc}\) is the Hartree plus exchange-correlation potential, \(Z_v=4\) is the valence charge and \(q=2\) is the charge of the reference ion 3s¹ 3p^0.75 3d^0.25. It solves the all-electron LDA atoms, builds Troullier–Martins orbitals and unscreens the d channel with four densities: all channels pseudized in the ion (A), ground-state s and p potentials solved in the ion (B), unrelaxed s and p orbitals with ionic occupations (C), and the ground-state density (D). It asserts that B recovers the ionic d level within 0.0001 hartree, that the errors grow from A to C to D, and that the tails are \(-Z_v/r\) for A and \(-(Z_v+q)/r\) for D. It also asserts that with D the neutral pseudo-atom inherits the bound d level of the ion, and that A and B reproduce the neutral d level in a hard sphere with less than 5% of the error of D. The solver is tested on hydrogenic levels and an analytic Hartree potential, and the functional against libxc. The output shows d-level errors in the ion of −0.02, 0.00, +0.99 and −16.7 eV for A, B, C and D.

## Check in Python

```python
"""Unscreening a silicon d pseudopotential made in an ionic configuration.

Result under test: V_d = V_scr,d - V_Hxc[n] needs a valence pseudo-density n
of the configuration in which V_scr,d was made. With the ground-state density
the ionic potential gets the tail -(Zv+q)/r instead of -Zv/r, and the neutral
atom inherits the bound d level of the ion. Pseudizing all channels in the ion
is sufficient, not necessary: solving existing s, p potentials there also works.

Symbols: Zv valence charge, q charge of the reference ion, u radial orbital
(r times R), rho radial density (its integral over r is the electron number),
V_Hxc Hartree plus exchange-correlation potential. Hartree atomic units.
Model: non-relativistic, spherical, spin-unpolarized LDA.
"""
import numpy as np
from numpy.polynomial import Polynomial
from scipy.constants import physical_constants
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import eval_legendre, roots_jacobi
from pyscf.dft import libxc

EV = physical_constants["Hartree energy in eV"][0]


class RadialGrid:
    """Mapped Legendre-Lobatto grid; orbitals vanish at 0 and r_max."""

    def __init__(self, n, scale, r_max):
        x = np.concatenate(([-1.0], np.sort(roots_jacobi(n - 1, 1, 1)[0]), [1.0]))
        p = eval_legendre(n, x)
        alpha = 2 * scale / r_max
        jac = scale * (2 + alpha) / (1 - x + alpha) ** 2
        gap = x[:, None] - x
        np.fill_diagonal(gap, 1.0)
        first = p[:, None] / p / gap
        np.fill_diagonal(first, 0.0)
        first[0, 0], first[-1, -1] = -n * (n + 1) / 4, n * (n + 1) / 4
        self.ddr = first / jac[:, None]          # d/dr, end points included
        second = -2 / gap[1:-1, 1:-1] ** 2
        np.fill_diagonal(second, -n * (n + 1) / (3 * (1 - x[1:-1] ** 2)))
        ji = jac[1:-1]
        self.kinetic = -0.5 * second / ji[:, None] / ji
        self.r = (scale * (1 + x) / (1 - x + alpha))[1:-1]
        self.r_max = r_max
        self.weight = 2 / (n * (n + 1) * p[1:-1] ** 2) * ji
        self.to_vec = np.sign(p[1:-1]) * np.sqrt(self.weight)
        self.inv_kinetic = np.linalg.inv(self.kinetic)

    def states(self, l, v, count=1):
        h = self.kinetic + np.diag(v + l * (l + 1) / (2 * self.r ** 2))
        e, vec = eigh(h, subset_by_index=[0, count - 1])
        return e, vec / self.to_vec[:, None]

    def integral(self, f):
        return float(np.sum(self.weight * f))

    def hartree(self, rho):
        source = self.to_vec * rho / (2 * self.r)
        part = (self.inv_kinetic @ source) / self.to_vec
        return part / self.r + self.integral(rho) / self.r_max


def v_xc_lda(n):
    """Slater exchange and Perdew-Wang correlation potential, unpolarized."""
    n = np.maximum(n, 1e-60)
    rs = (3 / (4 * np.pi * n)) ** (1 / 3)
    a, a1 = 0.031091, 0.21370
    b1, b2, b3, b4 = 7.5957, 3.5876, 1.6382, 0.49294
    s = np.sqrt(rs)
    den = 2 * a * (b1 * s + b2 * rs + b3 * rs * s + b4 * rs ** 2)
    dden = 2 * a * (b1 / (2 * s) + b2 + 1.5 * b3 * s + 2 * b4 * rs)
    log = np.log1p(1 / den)
    ec = -2 * a * (1 + a1 * rs) * log
    dec = -2 * a * a1 * log + 2 * a * (1 + a1 * rs) * dden / (den * (den + 1))
    return -(3 * n / np.pi) ** (1 / 3) + ec - rs * dec / 3


grid = RadialGrid(150, 2.0, 40.0)
r = grid.r


def hxc(rho):
    return grid.hartree(rho) + v_xc_lda(rho / (4 * np.pi * r ** 2))


def run_scf(ext, occ, fixed=None):
    """Self-consistent atom. ext[l]: ionic potential, occ[(l, k)]: electrons."""
    fixed = np.zeros_like(r) if fixed is None else fixed
    n_el = sum(occ.values()) + grid.integral(fixed)
    v = n_el * (1 - 1 / (1 + 0.5 * n_el ** (1 / 3) * r) ** 2) / r
    for _ in range(400):
        level, orb = {}, {}
        for l in sorted({key[0] for key in occ}):
            count = 1 + max(k for m, k in occ if m == l)
            e, u = grid.states(l, ext[l] + v, count)
            for k in range(count):
                level[l, k], orb[l, k] = e[k], u[:, k]
        rho = fixed + sum(f * orb[key] ** 2 for key, f in occ.items())
        new = hxc(rho)
        if np.max(np.abs(r * (new - v))) < 1e-7:
            return level, orb, rho, v
        v = v + 0.4 * (new - v)
    raise RuntimeError("self-consistency not reached")


def falling(k, m):
    return float(np.prod([k - j for j in range(m)])) if m else 1.0


def pseudize(l, eps, u, v, z, rc_wish):
    """Troullier-Martins orbital and screened potential for one channel."""
    i = int(np.argmin(np.abs(r - rc_wish)))
    rc = r[i]
    u = u * np.sign(u[i])
    u_full = np.concatenate(([0.0], u, [0.0]))
    rv = np.concatenate(([-z], r * v, [r[-1] * v[-1]]))
    drv = grid.ddr @ rv
    v1 = (drv[i + 1] - v[i]) / rc
    v2 = ((grid.ddr @ drv)[i + 1] - 2 * v1) / rc
    inner = np.linalg.solve(grid.ddr[1:, 1:], u_full[1:] ** 2)[i]
    b = l + 1
    p0 = np.log(u[i] / rc ** b)
    p1 = (grid.ddr @ u_full)[i + 1] / u[i] - b / rc
    p2 = 2 * (v[i] - eps) - 2 * b * p1 / rc - p1 ** 2
    p3 = 2 * v1 + 2 * b * p1 / rc ** 2 - 2 * b * p2 / rc - 2 * p1 * p2
    p4 = (2 * v2 - 4 * b * p1 / rc ** 3 + 4 * b * p2 / rc ** 2
          - 2 * b * p3 / rc - 2 * p2 ** 2 - 2 * p1 * p3)
    target = np.array([p0, p1 * rc, p2 * rc ** 2, p3 * rc ** 3, p4 * rc ** 4])
    powers = [0, 6, 8, 10, 12]
    matrix = np.array([[falling(k, m) for k in powers] for m in range(5)])
    tq, wq = np.polynomial.legendre.leggauss(60)
    tq, wq = (tq + 1) / 2, wq / 2

    def exponent(c2):
        c4 = -c2 ** 2 / (2 * l + 5)
        rest = [c2 * falling(2, m) + c4 * falling(4, m) for m in range(5)]
        c = np.zeros(13)
        c[2], c[4] = c2, c4
        c[powers] = np.linalg.solve(matrix, target - np.array(rest))
        return Polynomial(c)

    def norm_error(c2):
        dens = (rc * tq) ** (2 * b) * np.exp(2 * exponent(c2)(tq))
        return np.log(rc * np.sum(wq * dens) / inner)

    trial = np.linspace(-8, 8, 162)
    err = np.array([norm_error(c) for c in trial])
    roots = [brentq(norm_error, trial[j], trial[j + 1], xtol=1e-13)
             for j in range(len(trial) - 1) if err[j] * err[j + 1] < 0]
    assert roots, "no norm-conserving solution found"
    p = exponent(min(roots, key=abs))
    t = r / rc
    inside = np.arange(len(r)) < i
    ti, ri = t[inside], r[inside]
    d1, d2 = p.deriv(1)(ti) / rc, p.deriv(2)(ti) / rc ** 2
    u_ps, v_ps = u.copy(), v.copy()
    u_ps[inside] = ri ** b * np.exp(p(ti))
    v_ps[inside] = eps + b * d1 / ri + (d2 + d1 ** 2) / 2
    return u_ps, v_ps, rc


# Solver checks against analytic results and an independent functional library
Z, ZV = 14, 4
for l, n in ((0, 1), (1, 2), (2, 3)):
    assert abs(grid.states(l, -Z / r)[0][0] + Z ** 2 / (2 * n ** 2)) < 1e-5
exact_vh = 1 / r - (1 + 1 / r) * np.exp(-2 * r)
assert np.max(np.abs(grid.hartree(4 * r ** 2 * np.exp(-2 * r)) - exact_vh)) < 1e-6
n_test = np.logspace(-5, 2, 30)
v_lib = libxc.eval_xc("lda,pw", n_test, spin=0, deriv=1)[1][0]
assert np.max(np.abs(v_xc_lda(n_test) - v_lib)) < 1e-4

# All-electron atoms: neutral ground state and ionic reference
nucleus = {l: -Z / r for l in range(3)}
core = {(0, 0): 2.0, (0, 1): 2.0, (1, 0): 6.0}
gs_occ = {0: 2.0, 1: 2.0, 2: 0.0}
ion_occ = {0: 1.0, 1: 0.75, 2: 0.25}
shell = {0: (0, 2), 1: (1, 1), 2: (2, 0)}
q = ZV - sum(ion_occ.values())


def all_electron(valence):
    return run_scf(nucleus, {**core, **{shell[l]: f for l, f in valence.items()}})


gs_level, gs_orb, _, gs_v = all_electron(gs_occ)
ion_level, ion_orb, _, ion_v = all_electron(ion_occ)
eps_d = ion_level[2, 0]
assert gs_level[2, 0] > 0 > eps_d      # neutral d unbound, ionic d bound

RC = 2.0
gs_ps = {l: pseudize(l, gs_level[shell[l]], gs_orb[shell[l]],
                     gs_v - Z / r, Z, RC) for l in (0, 1)}
ion_ps = {l: pseudize(l, ion_level[shell[l]], ion_orb[shell[l]],
                      ion_v - Z / r, Z, RC) for l in range(3)}
for data in (gs_ps, ion_ps):
    for u_ps, _, _ in data.values():
        assert abs(grid.integral(u_ps ** 2) - 1) < 1e-4

n_gs = sum(gs_occ[l] * gs_ps[l][0] ** 2 for l in (0, 1))
n_ref = sum(ion_occ[l] * ion_ps[l][0] ** 2 for l in range(3))
u_d, v_scr_d, rc = ion_ps[2]
v_sp = {l: gs_ps[l][1] - hxc(n_gs) for l in (0, 1)}
ps_ion_occ = {(l, 0): f for l, f in ion_occ.items()}
ps_gs_occ = {(l, 0): f for l, f in gs_occ.items()}

# A set made wholly in the ion returns all three all-electron levels
v_all_ion = {l: ion_ps[l][1] - hxc(n_ref) for l in range(3)}
own_set = run_scf(v_all_ion, ps_ion_occ)[0]
for l in range(3):
    assert abs(own_set[l, 0] - ion_level[shell[l]]) < 1e-4

# Four densities for unscreening the same d potential
n_solved = run_scf(v_sp, {(0, 0): ion_occ[0], (1, 0): ion_occ[1]},
                   fixed=ion_occ[2] * u_d ** 2)[2]
n_frozen = (sum(ion_occ[l] * gs_ps[l][0] ** 2 for l in (0, 1))
            + ion_occ[2] * u_d ** 2)
density = {"A": n_ref, "B": n_solved, "C": n_frozen, "D": n_gs}
v_d = {name: v_scr_d - hxc(n) for name, n in density.items()}
ion_error = {name: run_scf({**v_sp, 2: v}, ps_ion_occ)[0][2, 0] - eps_d
             for name, v in v_d.items()}
assert abs(ion_error["B"]) < 1e-4
assert abs(ion_error["A"]) < 0.01
assert abs(ion_error["A"]) < abs(ion_error["C"]) < abs(ion_error["D"])
assert ion_error["D"] < -0.1

# Error potential, its tail, and the level shift at frozen screening
delta_v = hxc(n_ref) - hxc(n_gs)
far = int(np.argmin(np.abs(r - 35)))
assert abs(r[far] * v_d["A"][far] + ZV) < 5e-3
assert abs(r[far] * v_d["D"][far] + ZV + q) < 5e-3
first_order = grid.integral(u_d ** 2 * delta_v)
frozen_shift = grid.states(2, v_d["D"] + hxc(n_ref))[0][0] - eps_d
assert frozen_shift < first_order < 0

# The neutral atom inherits the ionic d level
neutral_wrong = run_scf({**v_sp, 2: v_d["D"]}, ps_gs_occ)[0]
assert abs(neutral_wrong[2, 0] - eps_d) < 1e-4
assert neutral_wrong[2, 0] < neutral_wrong[1, 0]
neutral_right = run_scf({**v_sp, 2: v_d["B"]}, ps_gs_occ)[0]
assert neutral_right[2, 0] > 0

# Lowest neutral d level in a hard sphere: all-electron against pseudo
sphere = RadialGrid(70, 2.0, 6.0)


def confined_d(v):
    v_small = CubicSpline(r, r * v)(sphere.r) / sphere.r
    return sphere.states(2, v_small)[0][0]


confined_ae = confined_d(gs_v - Z / r)
confined_error = {name: confined_d(v + hxc(n_gs)) - confined_ae
                  for name, v in v_d.items()}
for name in "AB":
    assert abs(confined_error[name]) < 0.05 * abs(confined_error["D"])

print("Silicon, LDA; energies in hartree, lengths in bohr unless stated")
print(f"valence charge Zv = {ZV}, charge of reference ion q = {q:.2f}")
print("ion occupations 3s, 3p, 3d:", *(f"{ion_occ[l]:.2f}" for l in range(3)))
print(f"matching radius of all channels = {rc:.4f} bohr")
for l, name in enumerate(("3s", "3p")):
    print(f"all-electron {name}: neutral {gs_level[shell[l]]:.5f}, "
          f"ion {ion_level[shell[l]]:.5f} hartree")
print(f"all-electron 3d in ion = {eps_d:.5f} hartree = {eps_d * EV:.3f} eV")
print(f"lowest neutral d in 40 bohr box = {gs_level[2, 0]:.5f} hartree (unbound)")
print("largest level error, set made wholly in ion = "
      f"{max(abs(own_set[l, 0] - ion_level[shell[l]]) for l in range(3)):.1e} hartree")
print("r (bohr), delta V (hartree), r*V_d right (A), r*V_d wrong (D) (hartree bohr)")
curves = [CubicSpline(r, f) for f in (r * delta_v, r * v_d["A"], r * v_d["D"])]
for radius in (0.5, 1.0, 2.0, 4.0, 8.0, 16.0, 35.0):
    a, b, c = (float(f(radius)) for f in curves)
    print(f"  {radius:5.1f}  {a / radius:9.4f}  {b:9.4f}  {c:9.4f}")
print(f"first-order d shift in ion, density D = {first_order:.5f} hartree")
print(f"d shift in ion at frozen screening, D = {frozen_shift:.5f} hartree")
print("A: all channels pseudized in ion; B: s,p potentials solved in ion")
print("C: ground-state s,p orbitals, ion occupations; D: ground-state density")
print("electrons in density, self-consistent d error in ion (hartree, eV):")
for name, err in ion_error.items():
    print(f"  {name}: {grid.integral(density[name]):.4f}  {err:10.6f}  {err * EV:9.4f}")
print(f"neutral pseudo-atom with D: 3s {neutral_wrong[0, 0]:.5f}, "
      f"3p {neutral_wrong[1, 0]:.5f}, 3d {neutral_wrong[2, 0]:.5f} hartree")
print(f"neutral pseudo-atom with B: lowest d {neutral_right[2, 0]:.5f} hartree")
print(f"all-electron neutral d in 6 bohr sphere = {confined_ae:.5f} hartree")
print("error of that level (hartree, eV):")
for name, err in confined_error.items():
    print(f"  {name}: {err:10.6f}  {err * EV:9.4f}")
print("ALL CHECKS PASSED")
```

Output:

```
Silicon, LDA; energies in hartree, lengths in bohr unless stated
valence charge Zv = 4, charge of reference ion q = 2.00
ion occupations 3s, 3p, 3d: 1.00 0.75 0.25
matching radius of all channels = 1.9688 bohr
all-electron 3s: neutral -0.39812, ion -1.08864 hartree
all-electron 3p: neutral -0.15331, ion -0.79385 hartree
all-electron 3d in ion = -0.42607 hartree = -11.594 eV
lowest neutral d in 40 bohr box = 0.00994 hartree (unbound)
largest level error, set made wholly in ion = 2.4e-06 hartree
r (bohr), delta V (hartree), r*V_d right (A), r*V_d wrong (D) (hartree bohr)
    0.5    -0.8258    -3.4749    -3.8878
    1.0    -0.8064    -4.8627    -5.6690
    2.0    -0.6975    -4.0035    -5.3985
    4.0    -0.4366    -4.0000    -5.7462
    8.0    -0.2347    -4.0000    -5.8776
   16.0    -0.1241    -4.0000    -5.9850
   35.0    -0.0571    -4.0000    -6.0000
first-order d shift in ion, density D = -0.58130 hartree
d shift in ion at frozen screening, D = -0.62304 hartree
A: all channels pseudized in ion; B: s,p potentials solved in ion
C: ground-state s,p orbitals, ion occupations; D: ground-state density
electrons in density, self-consistent d error in ion (hartree, eV):
  A: 2.0000   -0.000732    -0.0199
  B: 2.0000    0.000001     0.0000
  C: 2.0000    0.036215     0.9855
  D: 4.0000   -0.614073   -16.7098
neutral pseudo-atom with D: 3s -0.39812, 3p -0.15331, 3d -0.42607 hartree
neutral pseudo-atom with B: lowest d 0.00994 hartree
all-electron neutral d in 6 bohr sphere = 0.16694 hartree
error of that level (hartree, eV):
  A:  -0.001081    -0.0294
  B:  -0.000380    -0.0103
  C:   0.033920     0.9230
  D:  -0.579305   -15.7637
ALL CHECKS PASSED
```
